# Debye thermal conductivity with Umklapp and point-defect scattering at high temperature: test program

```python
# Result under test: for an isotropic Debye solid at high temperature with
# 1/tau = B w^2 (Umklapp) + A w^4 (point defects),
#   kappa = kappa0 * arctan(u)/u,  kappa0 = kB wD/(2 pi^2 v B),
#   u^2 = A wD^2/B = pi wD Omega Gamma kappa0/(2 v^2 kB).
# w: angular frequency, wD: Debye cutoff, v: sound speed, Omega: volume per
# atom, Gamma: mass variance / mean mass squared, A = Omega Gamma/(4 pi v^3).
# Rates are decay rates of mode energy. SI units unless a label says otherwise.
import numpy as np
from scipy import fft
from scipy.integrate import quad
from scipy.constants import k as kB, hbar, e as charge, pi

rng = np.random.default_rng(12)


def integral(f, lo=0.0, hi=1.0):
    return quad(f, lo, hi, limit=300, epsabs=0, epsrel=1e-8)[0]


def reduction(u):
    return np.arctan(u) / u


# ---- Wave decay in a disordered medium (site spacing 1, sound speed 1) ----
L = 40
q1 = 2 * pi * fft.fftfreq(L)
q_squared = (q1[:, None, None]**2 + q1[None, :, None]**2
             + q1[None, None, :]**2)


def measured_rate(mass, axis, n):
    """Propagate a plane wave and fit the energy decay of its amplitude."""
    k = 2 * pi * n / L
    shape = [1, 1, 1]
    shape[axis] = L
    wave = np.exp(1j * k * np.arange(L)).reshape(shape) * np.ones((L, L, L))
    disp, vel = wave.copy(), -1j * k * wave
    inv_mass, bra = 1 / mass, wave.conj() / L**3
    dt, t_end = 0.2, 36.0          # ends before waves wrap round the box

    def acceleration(field):
        return -fft.ifftn(q_squared * fft.fftn(field)) * inv_mass

    acc = acceleration(disp)
    times, logs = [], []
    for step in range(1, int(round(t_end / dt)) + 1):
        vel += 0.5 * dt * acc
        disp += dt * vel
        acc = acceleration(disp)
        vel += 0.5 * dt * acc
        if step * dt > 8:
            amp = np.sum(bra * (disp + 1j * vel / k)) / 2
            times.append(step * dt)
            logs.append(np.log(abs(amp)))
    return -2 * np.polyfit(times, logs, 1)[0]


def site_green(w, cut):
    """On-site Green function of modes inside a sphere of radius cut."""
    real = (-cut + 0.5 * w * np.log((cut + w) / (cut - w))) / (2 * pi**2)
    return real - 1j * w / (4 * pi)


delta = 0.15
signs = np.repeat([1.0, -1.0], L**3 // 2)
weak_mass = 1 + delta * rng.permutation(signs).reshape(L, L, L)
wave_numbers = (7, 12)
sim_w = [2 * pi * n / L for n in wave_numbers]
sim_rate = [np.mean([measured_rate(weak_mass, ax, n) for ax in range(3)])
            for n in wave_numbers]
born_rate = [delta**2 * w**4 / (4 * pi) for w in sim_w]
sim_exponent = np.log(sim_rate[1] / sim_rate[0]) / np.log(sim_w[1] / sim_w[0])
# Tolerances cover the finite number of final states and higher orders.
for got, expected in zip(sim_rate, born_rate):
    assert abs(got / expected - 1) < 0.12, (got, expected)
assert abs(sim_exponent - 4) < 0.25, sim_exponent

heavy, conc = 1.4, 0.01
flags = np.zeros(L**3)
flags[:int(conc * L**3)] = 1
heavy_mass = 1 + heavy * rng.permutation(flags).reshape(L, L, L)
heavy_rate = np.mean([measured_rate(heavy_mass, ax, 7) for ax in range(3)])
w_h = sim_w[0]
corner = q_squared[q_squared > pi**2]
green_box = site_green(w_h, pi) + np.sum(1 / (w_h**2 - corner)) / L**3
heavy_born = conc * heavy**2 * w_h**4 / (4 * pi)
heavy_full = heavy_born / abs(1 + heavy * w_h**2 * green_box)**2
assert abs(heavy_rate / heavy_full - 1) < 0.15, (heavy_rate, heavy_full)

# ---- Worked example: rough values for a silicon-rich Si-Ge alloy ----
T, v, Omega, kappa0 = 1000.0, 6000.0, 0.020e-27, 30.0
x, m_si, m_ge = 0.05, 28.09, 72.63


def mass_disorder(c):
    mean = (1 - c) * m_si + c * m_ge
    return (1 - c) * (1 - m_si / mean)**2 + c * (1 - m_ge / mean)**2


qD = (6 * pi**2 / Omega)**(1 / 3)
wD = v * qD
theta = hbar * wD / kB
Gamma = mass_disorder(x)


def u_of(gamma, k0=kappa0):
    return np.sqrt(pi * wD * Omega * gamma * k0 / (2 * v**2 * kB))


u = u_of(Gamma)
factor = reduction(u)
kappa = kappa0 * factor
B = kB * wD / (2 * pi**2 * v * kappa0)
A = Omega * Gamma / (4 * pi * v**3)


def kappa_from_rate(rate, heat=lambda w: 1.0):
    pref = kB * wD**3 / (2 * pi**2 * v)
    return pref * integral(lambda s: s**2 * heat(s * wD) / rate(s * wD))


def total_rate(w):
    return B * w**2 + A * w**4


# Sum over wavevectors, three branches, one octant of the Debye sphere.
def mode_sum(n, defect):
    g = (np.arange(n) + 0.5) / n * qD
    q2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    w2 = v**2 * q2
    term = v**2 * g[None, None, :]**2 / q2 / (B * w2 + defect * w2**2)
    return 3 * kB * 8 * np.sum(term[q2 < qD**2]) * (qD / n / (2 * pi))**3


sums = {}
for name, defect in (("pure", 0.0), ("alloy", A)):
    coarse, fine = mode_sum(60, defect), mode_sum(120, defect)
    sums[name] = (2 * fine - coarse, fine - coarse)  # error linear in spacing
assert abs(sums["pure"][0] / kappa0 - 1) < 0.01, sums
assert abs(sums["alloy"][0] / kappa - 1) < 0.01, sums


# Limits, exponents and spectrum against quadrature.
def integral_factor(uu):
    return integral(lambda s: 1 / (1 + (uu * s)**2))


assert abs(integral_factor(0.1) - (1 - 0.1**2 / 3)) < 3e-5
assert abs(integral_factor(200.0) / (pi / 400) - 1) < 0.005


def kappa_scaled(t_ratio, g_ratio):
    return kappa_from_rate(lambda w: B * t_ratio * w**2 + A * g_ratio * w**4)


h = 0.01
span = np.log((1 + h) / (1 - h))
slope_T = np.log(kappa_scaled(1 + h, 1) / kappa_scaled(1 - h, 1)) / span
slope_G = np.log(kappa_scaled(1, 1 + h) / kappa_scaled(1, 1 - h)) / span
edge = 1 / (factor * (1 + u**2))
exp_T, exp_G = -0.5 * (1 + edge), -0.5 * (1 - edge)
assert abs(slope_T - exp_T) < 1e-4 and abs(slope_G - exp_G) < 1e-4
s_half = np.tan(0.5 * np.arctan(u)) / u
low_part = integral(lambda s: 1 / (1 + (u * s)**2), 0, s_half)
assert abs(low_part / integral_factor(u) - 0.5) < 1e-7


# ---- Effects left out of the model, one at a time ----
def bose_heat(w):
    y = hbar * w / (2 * kB * T)
    return (y / np.sinh(y))**2


kappa_bose = kappa_from_rate(total_rate, bose_heat)
bose_shift = kappa_bose / kappa - 1
mean_s2 = (1 - factor) / (u**2 * factor)
bose_formula = -(theta / T)**2 * mean_s2 / 12
assert abs(bose_shift / bose_formula - 1) < 0.03  # next order is about 1%

mean_mass = (1 - x) * m_si + x * m_ge
species = [(1 - x, m_si / mean_mass - 1), (x, m_ge / mean_mass - 1)]
cut_unit = (6 * pi**2)**(1 / 3)


def strong_rate(w):
    z = w / wD * cut_unit
    green = site_green(z, cut_unit)
    gam = sum(c * d**2 / abs(1 + d * z**2 * green)**2 for c, d in species)
    return B * w**2 + Omega * gam * w**4 / (4 * pi * v**3)


kappa_strong = kappa_from_rate(strong_rate)

ratio_N = 1.0                      # Normal rate / Umklapp rate
B_N = B * (1 + 5 * ratio_N / 9) / (1 + ratio_N)   # keeps kappa0 unchanged


def callaway(defect):
    def res(w):
        return B_N * w**2 + defect * w**4

    def nor(w):
        return ratio_N * B_N * w**2

    def moment(f):
        return integral(lambda s: s**2 * f(s * wD))

    i1 = moment(lambda w: 1 / (res(w) + nor(w)))
    i2 = moment(lambda w: nor(w) / (res(w) + nor(w)))
    i3 = moment(lambda w: nor(w) * res(w) / (res(w) + nor(w)))
    return kB * wD**3 / (2 * pi**2 * v) * (i1 + i2**2 / i3)


assert abs(callaway(0.0) / kappa0 - 1) < 1e-6
kappa_normal = callaway(A)
grain = 1000e-9
kappa_grain = kappa_from_rate(lambda w: total_rate(w) + v / grain)
kappa_acoustic = kappa0 * reduction(u * 2**(-1 / 6))  # 2 atoms per cell
kappa_floor = kappa_from_rate(lambda w: min(total_rate(w), w / pi))
bond_mismatch, strain_weight = 0.04, 40.0
Gamma_strain = strain_weight * x * (1 - x) * bond_mismatch**2
kappa_strain = kappa0 * reduction(u_of(Gamma + Gamma_strain))
sigma = 500.0                      # S/cm, rough for heavy doping
kappa_el = pi**2 / 3 * (kB / charge)**2 * sigma * 100 * T

print("WAVE DECAY TEST (site spacing = sound speed = 1)")
print(f"weak disorder: Gamma = {delta**2:.4f}, box side = {L} sites")
for w, got, expected in zip(sim_w, sim_rate, born_rate):
    print(f"w = {w:.3f}: measured rate {got:.5f}, w^4 formula {expected:.5f}")
print(f"measured frequency exponent = {sim_exponent:.2f}")
print(f"heavy defects: excess mass {heavy:.1f}, fraction {conc:.2f}, "
      f"w = {w_h:.3f}")
print(f"  measured {heavy_rate:.5f}, Born {heavy_born:.5f}, "
      f"full single-defect {heavy_full:.5f}")
print("EXAMPLE INPUTS (rough Si-rich Si-Ge values)")
print(f"T = {T:.0f} K, v = {v:.0f} m/s, Omega = {Omega*1e27:.3f} nm^3")
print(f"kappa0 = {kappa0:.1f} W/(m K), Ge fraction = {x:.2f}")
print(f"masses Si, Ge = {m_si:.2f}, {m_ge:.2f} u; mean = {mean_mass:.2f} u")
print("EXAMPLE RESULTS")
print(f"wD = {wD:.3e} rad/s, Debye temperature = {theta:.0f} K")
print(f"Gamma = {Gamma:.4f}, B = {B:.3e} s, A = {A:.3e} s^3")
print(f"u^2 = {u**2:.2f}, u = {u:.3f}, arctan(u)/u = {factor:.4f}")
print(f"kappa = {kappa:.2f} W/(m K) = {kappa/100:.4f} W/(cm K)")
print(f"mode sum: pure {sums['pure'][0]:.2f}, "
      f"alloy {sums['alloy'][0]:.2f} W/(m K)")
print(f"  shift on halving mesh: {sums['pure'][1]:.3f}, "
      f"{sums['alloy'][1]:.3f} W/(m K)")
print(f"rates at wD: Umklapp {B*wD**2:.3e}, defect {A*wD**4:.3e} 1/s")
print(f"equal rates at w/wD = {1/u:.3f}; half of heat below {s_half:.3f}")
print(f"at wD: w*tau = {wD/total_rate(wD):.2f}, "
      f"mean free path = {v/total_rate(wD)*1e9:.3f} nm")
print(f"local exponents: in T {exp_T:.3f}, in Gamma {exp_G:.3f}")
print("COMPOSITION SCAN (host values fixed, 1000 K)")
for c in (0.01, 0.02, 0.05, 0.10, 0.20):
    g = mass_disorder(c)
    print(f"x = {c:.2f}: Gamma {g:.4f}, u {u_of(g):.3f}, factor "
          f"{reduction(u_of(g)):.4f}, kappa {kappa0*reduction(u_of(g)):.2f} "
          "W/(m K)")
print("TEMPERATURE SCAN (x = 0.05, kappa0 proportional to 1/T)")
for temp in (800.0, 1000.0, 1200.0):
    k0 = kappa0 * T / temp
    ut = u_of(Gamma, k0)
    print(f"T = {temp:.0f} K: kappa0 {k0:.2f}, u {ut:.3f}, "
          f"kappa {k0*reduction(ut):.2f} W/(m K)")
print("NEGLECTED EFFECTS: kappa in W/(m K), change from model in %")
print(f"quantum heat formula: {100*bose_formula:.3f} %; "
      f"quadrature: {100*bose_shift:.3f} %")
for label, value in (
        ("quantum heat capacity", kappa_bose),
        ("full single-defect scattering", kappa_strong),
        (f"Normal/Umklapp = {ratio_N:.0f}, same kappa0", kappa_normal),
        (f"grain size {grain*1e9:.0f} nm", kappa_grain),
        ("acoustic modes only, same kappa0", kappa_acoustic),
        ("lifetime at least half a period", kappa_floor),
        (f"bond disorder, Gamma + {Gamma_strain:.4f}", kappa_strain)):
    print(f"{label}: {value:.2f}, {100*(value/kappa-1):+.1f} %")
print(f"bond inputs: mismatch {bond_mismatch:.2f}, weight {strain_weight:.0f}")
print(f"electrons, degenerate limit, {sigma:.0f} S/cm: {kappa_el:.2f} W/(m K)")
print("no test failed")
```

It prints:

```
WAVE DECAY TEST (site spacing = sound speed = 1)
weak disorder: Gamma = 0.0225, box side = 40 sites
w = 1.100: measured rate 0.00265, w^4 formula 0.00262
w = 1.885: measured rate 0.02171, w^4 formula 0.02260
measured frequency exponent = 3.90
heavy defects: excess mass 1.4, fraction 0.01, w = 1.100
  measured 0.00420, Born 0.00228, full single-defect 0.00447
EXAMPLE INPUTS (rough Si-rich Si-Ge values)
T = 1000 K, v = 6000 m/s, Omega = 0.020 nm^3
kappa0 = 30.0 W/(m K), Ge fraction = 0.05
masses Si, Ge = 28.09, 72.63 u; mean = 30.32 u
EXAMPLE RESULTS
wD = 8.616e+13 rad/s, Debye temperature = 658 K
Gamma = 0.1025, B = 3.348e-16 s, A = 7.554e-43 s^3
u^2 = 16.75, u = 4.093, arctan(u)/u = 0.3253
kappa = 9.76 W/(m K) = 0.0976 W/(cm K)
mode sum: pure 30.00, alloy 9.76 W/(m K)
  shift on halving mesh: 0.108, 0.109 W/(m K)
rates at wD: Umklapp 2.485e+12, defect 4.163e+13 1/s
equal rates at w/wD = 0.244; half of heat below 0.192
at wD: w*tau = 1.95, mean free path = 0.136 nm
local exponents: in T -0.587, in Gamma -0.413
COMPOSITION SCAN (host values fixed, 1000 K)
x = 0.01: Gamma 0.0241, u 1.985, factor 0.5562, kappa 16.69 W/(m K)
x = 0.02: Gamma 0.0463, u 2.750, factor 0.4444, kappa 13.33 W/(m K)
x = 0.05: Gamma 0.1025, u 4.093, factor 0.3253, kappa 9.76 W/(m K)
x = 0.10: Gamma 0.1686, u 5.248, factor 0.2634, kappa 7.90 W/(m K)
x = 0.20: Gamma 0.2319, u 6.155, factor 0.2290, kappa 6.87 W/(m K)
TEMPERATURE SCAN (x = 0.05, kappa0 proportional to 1/T)
T = 800 K: kappa0 37.50, u 4.576, kappa 11.11 W/(m K)
T = 1000 K: kappa0 30.00, u 4.093, kappa 9.76 W/(m K)
T = 1200 K: kappa0 25.00, u 3.736, kappa 8.76 W/(m K)
NEGLECTED EFFECTS: kappa in W/(m K), change from model in %
quantum heat formula: -0.447 %; quadrature: -0.443 %
quantum heat capacity: 9.71, -0.4 %
full single-defect scattering: 12.15, +24.5 %
Normal/Umklapp = 1, same kappa0: 7.66, -21.5 %
grain size 1000 nm: 7.97, -18.3 %
acoustic modes only, same kappa0: 10.72, +9.9 %
lifetime at least half a period: 9.84, +0.8 %
bond disorder, Gamma + 0.0030: 9.64, -1.2 %
bond inputs: mismatch 0.04, weight 40
electrons, degenerate limit, 500 S/cm: 1.22 W/(m K)
no test failed
```
